\section*{Brueckner Coupled-Cluster Orbitals by Macro-Iteration and by Simultaneous DIIS}

\section{Definitions and conventions}

All orbitals are real and orthonormal spin orbitals. The letters $i,j,k,l,m,n$ denote those occupied in a determinant $\Phi$, $a,b,c,d,e,f$ the virtual ones, and $p,q,r,s$ any. In operator strings the letter itself is the operator: $p^\dagger$ creates and $p$ annihilates. With $g_{pqrs}=\langle pq||rs\rangle$,
\begin{equation}
H=\sum_{pq}h_{pq}\,p^\dagger q+\tfrac14\sum_{pqrs}g_{pqrs}\,p^\dagger q^\dagger s r ,\qquad
F_{pq}=h_{pq}+\sum_k g_{pkqk}.
\end{equation}
The cluster operators are
\begin{equation}
T_1=\sum_{ai}t_i^a\,a^\dagger i,\qquad T_2=\tfrac14\sum_{abij}t_{ij}^{ab}\,a^\dagger b^\dagger j i .
\end{equation}
CCSD (coupled cluster with singles and doubles) requires the singly and doubly excited projections of $e^{-T_1-T_2}He^{T_1+T_2}\Phi$ to vanish. Brueckner doubles (BD) imposes the same conditions with $T_1=0$; the orbitals take over the role of $t_i^a$ as unknowns. These are projections, not conditions for a minimum of the energy.

\section{Two electrons in two orbitals}

Take spatial orbitals $1$ and $2$, with $\Phi=1_\alpha^\dagger1_\beta^\dagger|\mathrm{vac}\rangle$, and a singlet state. There is one singles amplitude $t$, equal for both spins, and one doubles amplitude $d$. Let $M_{pq}$ be the coefficient of $p_\alpha^\dagger q_\beta^\dagger|\mathrm{vac}\rangle$ in $e^{T_1+T_2}\Phi$. $T_1$ promotes either electron, and $T_1^2/2$ promotes both with coefficient $t^2$, so
\begin{equation}
M=\begin{pmatrix}1&t\\ t&d+t^2\end{pmatrix}.
\end{equation}
This is a general singlet with non-zero weight on $\Phi$, so CCSD is exact here.

Rotate to $1'=\cos\theta\,1+\sin\theta\,2$ and $2'=-\sin\theta\,1+\cos\theta\,2$. Then
\begin{align}
M'_{12}&=-\cos\theta\sin\theta+(\cos^2\theta-\sin^2\theta)\,t+\sin\theta\cos\theta\,(d+t^2)\nonumber\\
&=t\cos2\theta-\tfrac12(1-d-t^2)\sin2\theta .
\end{align}
Brueckner orbitals have no singles, $M'_{12}=0$, hence
\begin{equation}
\tan2\theta=\frac{2t}{1-d-t^2}.
\label{angle}
\end{equation}

Suppose instead that we absorb the singles by setting $\theta=t$. With $\cos2t=1-2t^2+\dots$ and $\frac12\sin2t=t-\frac23t^3+\dots$,
\begin{equation}
M'_{12}=t-t(1-d)+O(t^3)=d\,t+O(t^3).
\end{equation}
Since $M'_{11}=1+O(t^2)$, the new singles amplitude is $t'=d\,t+O(t^3)$. One rotation does not finish the job, because $T_2$ still refers to the old orbitals. Repetition reduces $t$ by the factor $d$ each time, and the angles add up to $t(1+d+d^2+\dots)=t/(1-d)$, which is (\ref{angle}) for small $t$.

At the solution $M$ is diagonal and $d$ is the ratio of its second eigenvalue to its first. The iteration converges locally if $|d|<1$, that is, if the reference pair has the larger weight. As $|d|\to1$, two configurations become equally important and the procedure stalls.

The equations can also be written without knowing the state. Let $S=2_\alpha^\dagger1_\beta^\dagger|\mathrm{vac}\rangle$ and $D=2_\alpha^\dagger2_\beta^\dagger|\mathrm{vac}\rangle$, and let $(pq|rs)$ be spatial integrals in charge-density order. With $T_1=0$, $e^{T_2}\Phi=\Phi+dD$. The factor $e^{-T_2}$ does not affect the projection on $S$, because $T_2$ produces only $D$. Therefore
\begin{equation}
r=\langle S|H|\Phi\rangle+d\langle S|H|D\rangle
=\underbrace{h_{12}+(12|11)}_{F_{12}}+d\,[h_{12}+(12|22)] .
\label{smallsingles}
\end{equation}
For the projection on $D$, $\langle D|T_2=d\langle\Phi|$, so with $K=\langle D|H|\Phi\rangle=(12|12)$
\begin{equation}
R=K+d\,(H_{DD}-H_{\Phi\Phi})-d^2K .
\end{equation}
BD solves $r=R=0$ for the angle and $d$. Equation (\ref{smallsingles}) shows that $F_{12}=-d[h_{12}+(12|22)]$, which in general is not zero: Brueckner's condition differs from Brillouin's condition $F_{12}=0$. If a symmetry operation of the molecule leaves one orbital unchanged and reverses the sign of the other, then $h_{12}$, $(12|11)$ and $(12|22)$ each contain an odd number of sign-changing factors and equal their own negatives, so every term of $r$ vanishes and Hartree--Fock orbitals are already Brueckner orbitals.

\section{Absorbing $T_1$ in general}

Let $\tau$ be the matrix whose only non-zero block is $\tau_{ai}=t_i^a$. From $[a^\dagger i,p^\dagger]=\delta_{ip}a^\dagger$ and $[a^\dagger i,p]=-\delta_{ap}i$,
\begin{equation}
e^{-T_1}i^\dagger e^{T_1}=i^\dagger-\sum_a t_i^a a^\dagger,\qquad
e^{-T_1}a\,e^{T_1}=a+\sum_i t_i^a\, i ,
\end{equation}
while $a^\dagger$ and $i$ are unchanged. The series end here because a second commutator vanishes. Hence $e^{-T_1}He^{T_1}$ has the form of $H$ with
\begin{equation}
h\to(1-\tau)\,h\,(1+\tau),
\label{dress}
\end{equation}
and in $g$ each creation index is transformed by $1-\tau$ and each annihilation index by $1+\tau$. CCSD is therefore CCD (doubles alone) with these dressed integrals, plus a singles equation.

The orbital rotation uses the antisymmetric matrix $\kappa=\tau-\tau^T$:
\begin{equation}
U=e^{\kappa},\qquad U^TU=e^{-\kappa}e^{\kappa}=1,\qquad h\to U^ThU,
\end{equation}
with all four indices of $g$ transformed by $U$.

To compare the two operations, note that $e^{T_1}\Phi$ is the determinant of the unnormalized orbitals $\phi_i+\sum_at_i^a\phi_a$. A singular value decomposition of $t_i^a$ pairs occupied with virtual orbitals, giving $\phi_i+s\phi_a$ for each singular value $s$. The rotation angle to this determinant is $\arctan s$, whereas $e^\kappa$ rotates by $s$. They differ by $s^3/3$ to leading order. The difference does not affect the solution, where $s=0$.

For the singles that survive, expand in $T_1$ at fixed wavefunction. The coefficients in the rotated basis are projections of $e^{-T_1+T_1^\dagger}e^{T_1+T_2}\Phi$. The first-order part is
\begin{equation}
(-T_1+T_1^\dagger)e^{T_2}\Phi+T_1e^{T_2}\Phi=T_1^\dagger e^{T_2}\Phi .
\end{equation}
Its singles component comes from $T_1^\dagger T_2\Phi$, so
\begin{equation}
t_i^{a\,\prime}\simeq\sum_{jb}t_{ij}^{ab}\,t_j^b .
\label{law}
\end{equation}
For two orbitals this is $d\,t$. When triple excitations exist (more than two electrons and more than two virtual spin orbitals), CCSD solved again in the new orbitals in general gives a slightly different wavefunction, since triples are missing from $T$. Then (\ref{law}) is an estimate.

\section{The residuals}

The following holds for plain, rotated or dressed integrals. Normal order relative to $\Phi$ (braces) turns $H$ into
\begin{equation}
H=E_\Phi+\sum F_{pq}\{p^\dagger q\}+\tfrac14\sum g_{pqrs}\{p^\dagger q^\dagger sr\},\quad
E_\Phi=\tfrac12\sum_i(h_{ii}+F_{ii}).
\end{equation}
In $e^{-T_2}He^{T_2}$, expanded in commutators, each $T_2$ must be contracted with $H$. All operators of $H$ that annihilate $\Phi$, namely $k^\dagger$ and $c$, must be contracted. Each $T_2$ raises the excitation rank by two, and parts of $H$ change it by $-2$ to $+2$. Rank counting thus lists every term.

\emph{Energy and singles.} The energy needs rank $-2$ and one $T_2$. The prefactors $\frac14\cdot\frac14$ meet four equal contractions:
\begin{equation}
E=E_\Phi+\tfrac14\sum g_{klcd}\,t_{kl}^{cd}.
\end{equation}
Singles need rank $+1$ alone, or rank $-1$ with one $T_2$. There are three parts of rank $-1$.

For $F_{kc}k^\dagger c$, four equivalent choices in $T_2$ cancel its $\frac14$ and leave $t_{ik}^{ac}a^\dagger c^\dagger ki=t_{ik}^{ac}a^\dagger i\,c^\dagger k$. Contraction with $k^\dagger c$ gives $+F_{kc}t_{ik}^{ac}a^\dagger i$.

For $\frac12g_{akcd}\{a^\dagger k^\dagger dc\}$, $T_2$ supplies $\frac12t_{ik}^{ef}e^\dagger f^\dagger ki$. The two contractions of $dc$ with $e^\dagger f^\dagger$ are equal by antisymmetry, giving $+\frac12g_{akcd}t_{ik}^{cd}a^\dagger i$.

For $\frac12g_{klic}\{k^\dagger l^\dagger ci\}$, $T_2$ supplies $\frac12t_{mn}^{ac}a^\dagger c^\dagger nm$. The two contractions of $k^\dagger l^\dagger$ with $nm$ are equal. Contracting $c$ with $c^\dagger$ across two operators costs no sign and leaves $i\,a^\dagger=-a^\dagger i$. Altogether,
\begin{equation}
r_i^a=F_{ai}+\sum F_{kc}t_{ik}^{ac}+\tfrac12\sum g_{akcd}t_{ik}^{cd}-\tfrac12\sum g_{klic}t_{kl}^{ac}.
\label{singles}
\end{equation}

\emph{Doubles, linear terms.} Rank $+2$ alone gives $g_{abij}$. Rank $0$ with one $T_2$ gives the following.
\begin{itemize}
\item $F_{bc}b^\dagger c$ replaces an upper index, and $F_{kj}\{k^\dagger j\}$ a lower one with a minus sign, since $[k^\dagger j,k]=-j$.
\item $g_{abcd}$ and $g_{klij}$ replace two indices. Two equal contractions against $\frac14\cdot\frac14$ leave $\frac14\cdot\frac12$, where the $\frac14$ belongs to the definition of a doubles operator.
\item The mixed part is $g_{kbcj}\{k^\dagger b^\dagger jc\}=g_{kbcj}\{b^\dagger j\,k^\dagger c\}$. Contracting $k^\dagger c$ as in the singles gives $g_{kbcj}t_{ik}^{ac}\,a^\dagger i\,b^\dagger j$, to be antisymmetrized.
\end{itemize}

\emph{Doubles, quadratic terms.} These use $\frac14g_{klcd}\{k^\dagger l^\dagger dc\}$ and two $T_2$, with $\frac12$ from the double commutator. If the two $T_2$ are contracted differently, their two assignments cancel this $\frac12$. Contracting $c,d$ with one of them turns $g_{klcd}$ into a correction of $g_{klij}$. Contracting three operators with one of them repeats the last two singles calculations with the open operator $i$ replaced by $c$, or $a^\dagger$ by $k^\dagger$, and corrects $F_{bc}$ or $F_{kj}$. If each $T_2$ takes one $k^\dagger$ and one $c$, four choices cancel the $\frac14$ but the $\frac12$ remains. Thus
\begin{align}
\mathcal F_{bc}&=F_{bc}-\tfrac12\sum g_{klcd}t_{kl}^{bd},&
\mathcal F_{kj}&=F_{kj}+\tfrac12\sum g_{klcd}t_{jl}^{cd},\nonumber\\
W_{klij}&=g_{klij}+\tfrac12\sum g_{klcd}t_{ij}^{cd},&
Z_{kbcj}&=g_{kbcj}+\tfrac12\sum g_{klcd}t_{jl}^{bd}.
\end{align}
With $P(ab)X_{ab}=X_{ab}-X_{ba}$,
\begin{align}
R_{ij}^{ab}={}&g_{abij}+\tfrac12\sum g_{abcd}t_{ij}^{cd}+\tfrac12\sum W_{klij}t_{kl}^{ab}
+P(ab)\sum_c\mathcal F_{bc}t_{ij}^{ac}\nonumber\\
&-P(ij)\sum_k\mathcal F_{kj}t_{ik}^{ab}+P(ij)P(ab)\sum_{kc}t_{ik}^{ac}Z_{kbcj}.
\label{doubles}
\end{align}
The numerical check compares (\ref{dress}), (\ref{singles}) and (\ref{doubles}) with explicit operator exponentials for a random four-electron Hamiltonian.

\section{Semicanonical steps}

A small $\tau$ changes $F_{ai}$, through the one-body transformation, by
\begin{equation}
(F\tau-\tau F)_{ai}=\sum_bF_{ab}t_i^b-\sum_kt_k^aF_{ki}.
\end{equation}
The rotation by $\kappa$ gives the same expression, because $\kappa$ and $\tau$ share the virtual-occupied block and the other block of $\kappa$ does not enter this element. We neglect the two-electron response and the $T_2$ terms in the step, but not in the residual.

The step is simplest in semicanonical orbitals. Diagonalize separately $W_o^TF_{oo}W_o=\varepsilon_o$ and $W_v^TF_{vv}W_v=\varepsilon_v$, and turn every occupied index by $W_o$ and every virtual index by $W_v$, including those of $t_{ij}^{ab}$. The determinant changes at most by a sign, so the energy is unchanged and the residuals turn like the amplitudes. $F_{ov}$ is only turned, to $W_o^TF_{ov}W_v$; it is not removed and keeps its norm. Setting the linearized residuals to zero gives
\begin{equation}
\delta_i^a=\frac{r_i^a}{\varepsilon_i-\varepsilon_a},\qquad
\delta_{ij}^{ab}=\frac{R_{ij}^{ab}}{\varepsilon_i+\varepsilon_j-\varepsilon_a-\varepsilon_b}.
\label{step}
\end{equation}
Small denominators make these steps unreliable.

DIIS (direct inversion in the iterative subspace) combines stored trial vectors $x_n$, taken after their steps $e_n$. It chooses $\sum_nc_n=1$ to minimize $|\sum_nc_ne_n|^2$. With $B_{mn}=e_m\cdot e_n$, stationarity under the constraint means $Bc=\lambda(1,\dots,1)^T$, and $\lambda$ follows from the sum.

\section{Two algorithms}

\textbf{Macro-iteration.}
\begin{enumerate}
\item Transform the integrals to the current orbitals, semicanonicalize, and turn the stored $t_{ij}^{ab}$. Set $t_i^a=0$.
\item Solve CCSD with dressed integrals, steps (\ref{step}) and DIIS.
\item If $|t_1|$, the norm of the singles, is below the threshold, stop. Otherwise replace the orbital matrix $C$ by $Ce^{\kappa}$ and return to 1.
\end{enumerate}
The inner CCSD may be tight, converged to the final threshold each time, or loose, stopped once the step norm is below $0.3\,|t_1|$ or the final threshold.

\textbf{Simultaneous iteration.} Write the orbitals as $C_0e^{\kappa}$ with fixed $C_0$.
\begin{enumerate}
\item Transform the integrals with $e^\kappa$ and evaluate (\ref{singles}) and (\ref{doubles}) with $T_1=0$.
\item Turn the residuals to the semicanonical basis, divide, and turn the steps back.
\item Add $\delta_i^a$ to the virtual-occupied block of $\kappa$ and $\delta_{ij}^{ab}$ to $t_{ij}^{ab}$. Apply one DIIS combination to both sets, and repeat until the joint step norm is below the threshold.
\end{enumerate}
Turning back is needed with or without DIIS: $\kappa$ and $t_{ij}^{ab}$ are stored with respect to the orbitals $C_0e^{\kappa}$, and a step can be added to them only if it refers to the same orbitals. These orbitals also vary smoothly with $\kappa$, which suits DIIS, since it combines vectors from different iterations.

Adding generators is not the same as multiplying rotations: $e^\kappa e^\delta=\exp(\kappa+\delta+\frac12[\kappa,\delta]+\dots)$. A product of two matrices with only occupied-virtual blocks is block diagonal, so the second-order difference mixes occupied orbitals among themselves and virtual ones among themselves. It leaves the determinant unchanged at that order, and the solution $\delta=0$ is the same.

\section{Boron trifluoride}

The example is planar BF$_3$ with a chosen B--F distance of $1.30$ \AA, the STO-3G basis and four frozen core orbitals. This leaves 24 occupied and 8 virtual spin orbitals. So small a basis serves to study the algorithm, not the molecule. The threshold is $10^{-7}$.

The Hartree--Fock energy is $-318.6616$ hartree. CCSD gives $-318.7677$ and BD $-318.7661$ hartree, so the correlation energies relative to Hartree--Fock are $-0.1061$ and $-0.1045$ hartree. BD lies $0.0016$ hartree higher, about $1.5\%$ of the CCSD correlation energy. The Brueckner determinant by itself lies $0.0072$ hartree above the Hartree--Fock determinant. Their overlap is $0.9965$, and the largest rotation angle is $0.054$ rad. The norm of $F_{ov}$ is $0.094$ hartree, so Brillouin's condition is indeed violated. These values are not converged in the basis. With 6-31G and cc-pVDZ the CCSD correlation energy grows to $-0.41$ and $-0.64$ hartree, while BD lies $0.0017$ and $0.0014$ hartree above CCSD, so the $1.5\%$ falls to about $0.4\%$ and $0.2\%$. The determinant then lies $0.0073$ and $0.0066$ hartree above Hartree--Fock, and the largest angle is $0.049$ and $0.044$ rad.

In the tight macro-iteration the first five values of $|t_1|$ are
\begin{equation}
9.25\times10^{-2},\;1.25\times10^{-2},\;2.10\times10^{-3},\;3.50\times10^{-4},\;5.85\times10^{-5}.
\end{equation}
The first ratio is $0.0125/0.0925=0.135$; the next three are about $0.167$. Convergence is linear, as (\ref{law}) suggests. From the first cycle (\ref{law}) predicts $1.07\times10^{-2}$ for the second, $15\%$ below the value found. A similar shortfall persists through the fifth cycle, although $|t_1|$ has become small. At fixed wavefunction the relative error of (\ref{law}) would vanish with $t_1$, so the shortfall reflects the change of the CCSD wavefunction when it is solved again. The ninth cycle prints $|t_1|=0$ because its first step was already below the threshold and was not taken; the true singles are small, not zero.

The cost to reach the threshold was:
\begin{center}
\begin{tabular}{lcc}
scheme & residual evaluations & rotations\\
macro, tight & 55 & 8\\
macro, loose & 25 & 8\\
simultaneous, DIIS on both & 12 & 11\\
simultaneous, DIIS on doubles & 19 & 18\\
simultaneous, no DIIS & 20 & 19
\end{tabular}
\end{center}
All three principal schemes (the first three rows) agree in energy to about $10^{-8}$ hartree. Tight inner convergence costs $55-25=30$ more evaluations than loose convergence and saves no rotation: it refines amplitudes for orbitals that are about to be replaced. The simultaneous scheme needs $12/55=22\%$ of the evaluations of the tight one and about half those of the loose one. Its gain from DIIS depends on including the rotations: DIIS on the doubles alone saves one evaluation out of 20, DIIS on both sets saves eight.

The simultaneous scheme uses three more rotations than the macro schemes, each with an integral transformation. In the implementation used here CCSD also transforms integrals at every evaluation, through (\ref{dress}), so this is no disadvantage. In a CCSD program that keeps the integrals fixed and treats $T_1$ explicitly, rotations must be weighed against evaluations. The counts belong to this molecule, basis and threshold. A large $T_2$ can weaken the contraction in (\ref{law}), and small orbital gaps can make the steps (\ref{step}) unreliable, so neither algorithm is guaranteed to converge.

\section*{Computed values}
\begin{verbatim}
model: largest residual error = 8.9e-16 hartree
model: relative error of first-order singles law = 1.3e-05
model: overlap, Thouless with exp(t1-t1^T) = 0.995963
model: two-electron BD energy = -3.84602154 hartree
model: two-electron exact energy = -3.84602154 hartree
BF3: B-F distance = 1.30 angstrom, basis STO-3G
BF3: frozen core orbitals = 4
BF3: active spin orbitals, occupied/virtual = 24/8
convergence threshold on step norm = 1e-07
Hartree-Fock energy = -318.661646 hartree
CCSD energy = -318.767717 hartree
BD energy = -318.766116 hartree
BD minus CCSD = 0.001602 hartree
Brueckner determinant energy = -318.654457 hartree
determinant energy above HF = 0.007189 hartree
largest HF-to-Brueckner angle = 0.05404 rad
overlap of HF and Brueckner determinants = 0.996461
norm of F_ov at Brueckner orbitals = 0.09442 hartree
T1 norm from separate CCSD at these orbitals = 1.2e-08
tight macro: cycle, evaluations, |t1|, first-order next |t1|
   1  12  9.251e-02  1.066e-02
   2  10  1.248e-02  1.768e-03
   3   9  2.095e-03  2.957e-04
   4   7  3.498e-04  4.942e-05
   5   6  5.846e-05  8.259e-06
   6   5  9.756e-06  1.379e-06
   7   3  1.555e-06  2.205e-07
   8   2  1.579e-07  2.186e-08
   9   1  0.000e+00  0.000e+00
simultaneous DIIS: evaluation, step norm
   1  3.908e-01
   4  6.965e-03
   7  9.912e-05
  10  1.072e-06
  12  4.306e-08
scheme: residual evaluations, orbital rotations, last step or |t1|
  macro, tight: 55, 8, 0.0e+00
  macro, loose (ratio 0.3): 25, 8, 0.0e+00
  simultaneous, DIIS on both: 12, 11, 4.3e-08
  simultaneous, DIIS on doubles: 19, 18, 6.6e-08
  simultaneous, no DIIS: 20, 19, 8.3e-08
largest BD energy difference of schemes = 8.2e-09 hartree
largest occupied-projector difference = 1.3e-07
\end{verbatim}
